# Static Permittivity of SrTiO3 from Its Three Polar Phonon Pairs: verification in Python

```python
# Multimode Lyddane-Sachs-Teller relation for a cubic polar crystal:
#     eps(0) / eps_inf = product over modes of (w_LO / w_TO)^2
# and the separate static contribution of each transverse mode, found from
# the residue of eps(w) at its pole.
# Symbols: to, lo = transverse and longitudinal phonon energies (meV);
# eps_inf = electronic permittivity; strength S_j (meV^2) defined by
#     eps(w) = eps_inf + sum_j S_j / (to_j^2 - w^2).
# Material inputs are rough typical values for SrTiO3 at room temperature.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def lst_permittivity(to, lo, eps_inf):
    return eps_inf * np.prod((np.asarray(lo) / np.asarray(to)) ** 2)


def mode_contributions(to, lo, eps_inf):
    """Static contribution of each transverse mode from the pole residues."""
    t2, l2 = np.asarray(to) ** 2, np.asarray(lo) ** 2
    result = []
    for j in range(len(t2)):
        others = np.delete(t2, j)
        result.append(eps_inf * np.prod(l2 - t2[j])
                      / (t2[j] * np.prod(others - t2[j])))
    return np.array(result)


def longitudinal_modes(to, strengths, eps_inf):
    """Energies and eigenvectors with the depolarizing field included."""
    s = np.sqrt(strengths)
    values, vectors = np.linalg.eigh(np.diag(np.asarray(to) ** 2)
                                     + np.outer(s, s) / eps_inf)
    return np.sqrt(values), vectors


def permittivity(w, gamma, to, lo, eps_inf):
    """Factorized permittivity with one common damping gamma (meV)."""
    x = w * w + 1j * gamma * w
    return eps_inf * np.prod((lo ** 2 - x) / (to ** 2 - x))


to = np.array([11.0, 22.0, 68.0])
lo = np.array([21.0, 59.0, 99.0])
eps_inf = 5.2
lattice = 3.9          # angstrom, rough
temperature = 300.0    # K
rng = np.random.default_rng(7)

# Test: theorem and residue formula for random five-mode crystals, where the
# longitudinal energies come from diagonalization.
for _ in range(20):
    t_rand = np.sort(rng.uniform(5, 100, 5))
    s_rand = rng.uniform(50, 5000, 5)
    l_rand, _vec = longitudinal_modes(t_rand, s_rand, 3.0)
    direct = 3.0 + np.sum(s_rand / t_rand ** 2)
    assert np.isclose(lst_permittivity(t_rand, l_rand, 3.0), direct, rtol=1e-8)
    assert np.isclose(3.0 + mode_contributions(t_rand, l_rand, 3.0).sum(),
                      direct, rtol=1e-6)

# Test: five-ion perovskite cell moving along one axis, with springs, masses
# and charges (Sr, Ti, O along the axis, two equivalent O).
springs = {(0, 1): 1.0, (0, 2): 0.7, (0, 3): 1.3, (0, 4): 1.3, (1, 2): 6.0,
           (1, 3): 2.5, (1, 4): 2.5, (2, 3): 1.6, (2, 4): 1.6, (3, 4): 0.9}
force = np.zeros((5, 5))
for (a, b), k in springs.items():
    force[a, a] += k
    force[b, b] += k
    force[a, b] -= k
    force[b, a] -= k
charge = np.array([2.5, 7.0, -5.5, -2.0, -2.0])
mass = np.array([88.0, 48.0, 16.0, 16.0, 16.0])
coupling = const.e / const.epsilon_0 * 1e10 / lattice ** 3   # eV/angstrom^2
root_mass = np.sqrt(np.outer(mass, mass))
cell_t = np.linalg.eigvalsh(force / root_mass)
cell_l = np.linalg.eigvalsh((force + coupling * np.outer(charge, charge)
                             / eps_inf) / root_mass)
cell_static = eps_inf + coupling * charge @ np.linalg.pinv(force) @ charge
assert abs(cell_t[0]) < 1e-10 and abs(cell_l[0]) < 1e-10
assert np.isclose(eps_inf * np.prod(cell_l[1:]) / np.prod(cell_t[1:]),
                  cell_static, rtol=1e-8)
silent = sum(np.min(np.abs(cell_l[1:] - v)) < 1e-9 for v in cell_t[1:])
polar_count = len(cell_t) - 1 - silent
assert silent == 1 and polar_count == 3

# Test: quantum thermal response of an oscillator (unit frequency), from grid
# eigenstates, equals the classical 1/(1 - w^2) at two temperatures.
n_grid = 220
q = np.linspace(-16, 16, n_grid)
dq = q[1] - q[0]
diff = np.subtract.outer(np.arange(n_grid), np.arange(n_grid))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi ** 2 / 3,
                   2.0 * (1 - 2 * (np.abs(diff) % 2)) / safe ** 2) / (2 * dq ** 2)
levels, states = np.linalg.eigh(kinetic + np.diag(q ** 2 / 2))
q_matrix = states.T @ (q[:, None] * states)
gap_matrix = levels[None, :] - levels[:, None]
kt_soft = const.k * temperature / const.e * 1e3 / to[0]
drive = 0.6
for kt in (0.2, kt_soft):
    pop = np.exp(-(levels - levels[0]) / kt)
    pop /= pop.sum()
    response = np.sum(pop[:, None] * q_matrix ** 2 * 2 * gap_matrix
                      / (gap_matrix ** 2 - drive ** 2))
    assert np.isclose(response, 1 / (1 - drive ** 2), rtol=1e-6)

# Worked example.
factors = (lo / to) ** 2
eps_static = lst_permittivity(to, lo, eps_inf)
contrib = mode_contributions(to, lo, eps_inf)
strengths = contrib * to ** 2
share = contrib[0] / eps_static
assert np.all(contrib > 0)
assert np.isclose(eps_inf + contrib.sum(), eps_static, rtol=1e-10)
assert np.argmax(factors) == 1 and np.argmax(contrib) == 0
lo_back, vectors = longitudinal_modes(to, strengths, eps_inf)
assert np.allclose(lo_back, lo, rtol=1e-9)
soft_weights = vectors[0] ** 2

# Test: a longitudinal energy moved above the next transverse one would need
# a negative oscillator strength.
assert mode_contributions(to, np.array([23.0, 59.0, 99.0]), eps_inf)[1] < 0

# Test: removing the charge of the soft mode removes its contribution.
no_soft = strengths.copy()
no_soft[0] = 0.0
lo_no_soft, _vec = longitudinal_modes(to, no_soft, eps_inf)
eps_no_soft = lst_permittivity(to, lo_no_soft, eps_inf)
assert np.isclose(eps_no_soft, eps_static - contrib[0], rtol=1e-8)

# Test: integrated loss gives the static value, and its part around the soft
# peak gives the soft contribution when damping is weak.
weak = 0.1
edges = [0, 10, 11, 12, 16.5, 21, 22, 23, 45, 67, 68, 69, 150, 5000]
pieces = [2 / np.pi * quad(lambda w: permittivity(w, weak, to, lo, eps_inf).imag / w,
                           a, b, limit=400)[0]
          for a, b in zip(edges[:-1], edges[1:])]
loss_total, loss_soft = sum(pieces), sum(pieces[:4])
assert np.isclose(eps_inf + loss_total, eps_static, rtol=1e-5)
assert np.isclose(loss_soft, contrib[0], rtol=5e-3)

# Rounding of the two-figure phonon energies: all corners, then interior points.
half = 0.5
shifts = [np.array(c) * half for c in itertools.product((-1, 1), repeat=6)]
n_corner = len(shifts)
shifts += list(rng.uniform(-half, half, (500, 6)))
eps_range, share_range, weight_range = [], [], []
for shift in shifts:
    t_s, l_s = to + shift[:3], lo + shift[3:]
    e_s = lst_permittivity(t_s, l_s, eps_inf)
    c_s = mode_contributions(t_s, l_s, eps_inf)
    _lo, v_s = longitudinal_modes(t_s, np.abs(c_s) * t_s ** 2, eps_inf)
    assert c_s.min() > -1e-9
    eps_range.append(e_s)
    share_range.append(c_s[0] / e_s)
    weight_range.append(v_s[0, 0] ** 2)
assert min(eps_range[:n_corner]) <= min(eps_range[n_corner:])
assert max(eps_range[:n_corner]) >= max(eps_range[n_corner:])
assert min(share_range[:n_corner]) <= min(share_range[n_corner:])
assert max(share_range[:n_corner]) >= max(share_range[n_corner:])
assert min(share_range) > 0.9 and max(weight_range) < 0.5
assert min(eps_range) < 300 < max(eps_range)

# Neglected effect: temperature, with soft energy squared linear in T - T0.
curie_weiss, warm = 40.0, 350.0
to_warm = to.copy()
to_warm[0] *= np.sqrt((warm - curie_weiss) / (temperature - curie_weiss))
lo_warm, _vec = longitudinal_modes(to_warm, strengths, eps_inf)
eps_warm = lst_permittivity(to_warm, lo_warm, eps_inf)
assert np.isclose(eps_warm, eps_inf + np.sum(strengths / to_warm ** 2), rtol=1e-8)
lo_shift = np.max(np.abs(lo_warm - lo))
assert lo_shift < 0.3 * (to_warm[0] - to[0])

# Neglected effect: cubic term in the field, E = P/(eps0 chi) + beta P^3.
beta = 8e9             # V m^5 / C^3, rough
stiffness = 1 / (const.epsilon_0 * (eps_static - 1))


def polarization(field):
    return brentq(lambda p: stiffness * p + beta * p ** 3 - field,
                  0, field / stiffness * 1.01, xtol=1e-15, rtol=1e-13)


field_rows = []
for mv_cm in (0.1, 1.0):
    field = mv_cm * 1e8
    p = polarization(field)
    eps_field = 1 + 1 / (const.epsilon_0 * (stiffness + 3 * beta * p ** 2))
    step = 1e-3 * field
    slope = (polarization(field + step) - polarization(field - step)) / (2 * step)
    assert np.isclose(1 + slope / const.epsilon_0, eps_field, rtol=1e-4)
    field_rows.append((mv_cm, p * 100, eps_field))

# Neglected effects: damping, electronic dispersion, retardation.
gamma = 2.0            # meV, rough
microwave = const.h * 10e9 / const.e * 1e3
eps_micro = permittivity(microwave, gamma, to, lo, eps_inf)
loss_tangent = eps_micro.imag / eps_micro.real
peak = minimize_scalar(lambda w: -permittivity(w, gamma, to, lo, eps_inf).imag,
                       bounds=(9, 13), method="bounded",
                       options={"xatol": 1e-8}).x
band_gap = 3.2         # eV, rough
top = lo[2] * 1e-3
dispersion = (eps_inf - 1) / eps_inf * top ** 2 / (band_gap ** 2 - top ** 2)
hbar_c = const.hbar * const.c / const.e * 1e10     # eV angstrom
light_ratio = to[0] * 1e-3 * np.sqrt(eps_static) / hbar_c / (np.pi / lattice)
assert light_ratio < 1e-2 and dispersion < 1e-2
soft_thz = to[0] * 1e-3 * const.e / const.h * 1e-12

print("INPUTS (rough typical values, SrTiO3 near 300 K)")
print("transverse energies (meV):", *[f"{v:.0f}" for v in to])
print("longitudinal energies (meV):", *[f"{v:.0f}" for v in lo])
print(f"electronic permittivity: {eps_inf:.1f}")
print(f"soft mode frequency: {soft_thz:.2f} THz")
print(f"five-ion cell, one axis: polar modes {polar_count}, silent modes {silent}")
print("RESULTS")
print("pair factors (LO/TO)^2:", *[f"{v:.3f}" for v in factors])
print(f"product of pair factors: {np.prod(factors):.2f}")
print(f"static permittivity: {eps_static:.1f}")
print("mode contributions:", *[f"{v:.2f}" for v in contrib])
print("mode strengths S (meV^2):", *[f"{v:.0f}" for v in strengths])
print(f"soft-mode share of static permittivity: {100 * share:.1f} %")
print(f"wrong value from first pair alone: {eps_inf * factors[0]:.1f}")
print(f"permittivity with soft-mode charge removed: {eps_no_soft:.2f}")
print("soft-pattern weight in LO1, LO2, LO3:", *[f"{v:.3f}" for v in soft_weights])
print(f"integrated loss, all energies (width {weak} meV): {loss_total:.2f}")
print(f"integrated loss below {edges[4]} meV: {loss_soft:.2f}")
print(f"ROUNDING of phonon energies by {half} meV")
print(f"static permittivity range: {min(eps_range):.0f} to {max(eps_range):.0f}")
print(f"soft share range: {100*min(share_range):.1f} to {100*max(share_range):.1f} %")
print(f"largest sampled soft weight in LO1: {max(weight_range):.2f}")
print("NEGLECTED EFFECTS (rough parameters)")
print(f"Curie-Weiss temperature: {curie_weiss:.0f} K")
print(f"soft energy at {warm:.0f} K: {to_warm[0]:.2f} meV")
print(f"static permittivity at {warm:.0f} K: {eps_warm:.1f}")
print(f"largest longitudinal shift at {warm:.0f} K: {lo_shift:.3f} meV")
print(f"cubic field coefficient: {beta:.1e} V m^5/C^3")
for mv_cm, p_uc, eps_field in field_rows:
    print(f"at {mv_cm:.1f} MV/cm: P = {p_uc:.2f} uC/cm2, "
          f"small-signal permittivity {eps_field:.1f}")
print(f"damping width: {gamma:.1f} meV")
print(f"loss tangent at 10 GHz: {loss_tangent:.2e}")
print(f"soft loss peak with damping: {peak:.3f} meV")
print(f"band gap: {band_gap:.1f} eV")
print(f"bound on change of electronic permittivity at LO3: {100*dispersion:.3f} %")
print(f"lattice constant: {lattice:.1f} angstrom")
print(f"light-line wavevector / zone boundary: {light_ratio:.1e}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical values, SrTiO3 near 300 K)
transverse energies (meV): 11 22 68
longitudinal energies (meV): 21 59 99
electronic permittivity: 5.2
soft mode frequency: 2.66 THz
five-ion cell, one axis: polar modes 3, silent modes 1
RESULTS
pair factors (LO/TO)^2: 3.645 7.192 2.120
product of pair factors: 55.56
static permittivity: 288.9
mode contributions: 273.64 8.58 1.49
mode strengths S (meV^2): 33110 4155 6904
soft-mode share of static permittivity: 94.7 %
wrong value from first pair alone: 19.0
permittivity with soft-mode charge removed: 15.28
soft-pattern weight in LO1, LO2, LO3: 0.126 0.338 0.536
integrated loss, all energies (width 0.1 meV): 283.71
integrated loss below 16.5 meV: 273.36
ROUNDING of phonon energies by 0.5 meV
static permittivity range: 231 to 363
soft share range: 90.5 to 98.2 %
largest sampled soft weight in LO1: 0.24
NEGLECTED EFFECTS (rough parameters)
Curie-Weiss temperature: 40 K
soft energy at 350 K: 12.01 meV
static permittivity at 350 K: 244.8
largest longitudinal shift at 350 K: 0.069 meV
cubic field coefficient: 8.0e+09 V m^5/C^3
at 0.1 MV/cm: P = 2.52 uC/cm2, small-signal permittivity 278.2
at 1.0 MV/cm: P = 16.44 uC/cm2, small-signal permittivity 109.5
damping width: 2.0 meV
loss tangent at 10 GHz: 6.53e-04
soft loss peak with damping: 10.955 meV
band gap: 3.2 eV
bound on change of electronic permittivity at LO3: 0.077 %
lattice constant: 3.9 angstrom
light-line wavevector / zone boundary: 1.2e-04
finished without a failed check
```
